# Coupling-constant scaling of the time-dependent exchange-correlation potential and kernel: a numerical check

```python
# Coupling-constant scaling in TDDFT (Hartree atomic units). H = T + lam*W + V, W Coulomb.
# Under test, with n_g(r,t) = g^3 n(g r, g^2 t) and initial states scaled alike:
#   v_xc^lam[n](r,t)    = lam^2 v_xc[n_{1/lam}](lam r, lam^2 t)
#   f_xc^lam(rs;q,w)    = f_xc(lam rs; q/lam, w/lam^2)/lam            (uniform systems)
#   eps_c^lam(rs) = lam^2 eps_c(lam rs),  eps_c(rs) = rs^-2 int_0^rs r u_c(r) dr
# f_xc^lam = 1/chi_s - 1/chi^lam - 4 pi lam/q^2; u_c = d eps_c^lam/d lam; rs = Wigner-Seitz radius.
import numpy as np
from numpy.polynomial import Chebyshev
from numpy.polynomial.legendre import leggauss, legvander
from scipy.linalg import eigh
from scipy.integrate import quad
from scipy.constants import physical_constants
from pyscf.dft import libxc
pi = np.pi
EV = physical_constants['Hartree energy in eV'][0]

# ---------- two electrons in a harmonic trap, quench w0 -> w1 at t = 0 ----------
class TrapQuench:
    def __init__(self, lam, w0, w1, box, nbasis, nstates):
        self.lam, self.w0, self.w1 = lam, w0, w1
        L = box/np.sqrt(w1)
        x, wx = leggauss(2*nbasis)
        self.s, self.ws = L*(x + 1)/2, wx*L/2
        P = legvander(x, nbasis + 1); k = np.arange(nbasis); nrm = 1/np.sqrt(4*k + 6)
        B = (P[:, :nbasis] - P[:, 2:])*nrm
        dB = -(2*k + 3)*P[:, 1:nbasis + 1]*nrm*2/L
        S = B.T@(self.ws[:, None]*B); T = dB.T@(self.ws[:, None]*dB)
        def solve(w):   # relative motion: -u'' + (w^2 s^2/4 + lam/s) u = E u
            H = T + B.T@((self.ws*(w*w*self.s**2/4 + lam/self.s))[:, None]*B)
            mu, V = eigh(S, H)
            mu, V = mu[::-1][:nstates], V[:, ::-1][:, :nstates]
            return 1/mu, B@V/np.sqrt(mu)
        E0, U0 = solve(w0); self.E0 = E0[0]
        self.E, self.U = solve(w1)
        self.c = self.U.T@(self.ws*U0[:, 0])
        assert abs(self.c@self.c - 1) < 1e-9
    def density(self, r, t):
        u2 = abs(self.U@(self.c*np.exp(-1j*self.E*t)))**2
        a = 2*self.w0/(np.cos(self.w1*t)**2 + (self.w0/self.w1*np.sin(self.w1*t))**2)
        r = abs(np.asarray(r, float))[:, None]; x = a*r*self.s
        K = (a/pi)**1.5*np.exp(-a*(r - self.s/2)**2)*(-np.expm1(-2*x))/(2*x)
        return 2*K@(self.ws*u2)
    def potentials(self, r, t, R, M, h):
        """v_s, v_xc, v_c at radii r, each relative to r = 0, by Kohn-Sham inversion."""
        g = R*np.cos(pi*(np.arange(M) + 0.5)/M)
        d = [self.density(g, t + k*h) for k in (-2, -1, 0, 1, 2)]
        fit = lambda y: Chebyshev.fit(g, y, M - 1, domain=[-R, R])
        n = fit(d[2]); nt = fit((d[0] - 8*d[1] + 8*d[3] - d[4])/(12*h))
        ntt = fit((-d[0] + 16*d[1] - 30*d[2] + 16*d[3] - d[4])/(12*h*h))
        X = Chebyshev.identity(domain=[-R, R])
        N, Nt, Ntt = [(X*X*p).integ(lbnd=0) for p in (n, nt, ntt)]
        n1, n2 = n.deriv(1), n.deriv(2)
        Q = (n2(r) + 2*n1(r)/r)/(4*n(r)) - n1(r)**2/(8*n(r)**2) - 3*n2(0.)/(4*n(0.))
        x, w = leggauss(40)
        y, wy = np.outer(r, (x + 1)/2), np.outer(r, w/2)
        dvel = -Ntt(y)/(y*y*n(y)) + Nt(y)*nt(y)/(y*y*n(y)**2)
        vs = Q - (wy*dvel).sum(1) - 0.5*(Nt(r)/(r*r*n(r)))**2
        vH = -(wy*4*pi*N(y)/y**2).sum(1)
        vxc = vs - 0.5*self.w1**2*r*r - self.lam*vH
        return vs, vxc, vxc + 0.5*self.lam*vH

w0, w1, tB = 0.5, 0.4, 3.0
rB = np.array([0.5, 1.0, 2.0, 3.0])
free = TrapQuench(0.0, w0, w1, 20, 150, 30)
assert np.max(abs(free.potentials(rB, tB, 3.5, 56, 0.025)[0] - 0.5*w1**2*rB**2)) < 1e-6
full = TrapQuench(1.0, w0, w1, 20, 150, 30)
assert abs(full.E0 - 1.25) < 1e-8
_, vxcB, vcB = full.potentials(rB, tB, 3.5, 56, 0.025); nB = full.density(rB, tB)
print(f"trap lam=1: w0={w0} w1={w1} Ha, t={tB} au, r={rB[2]} bohr, E_rel(w0)={full.E0:.8f} Ha")
print(f"  n={nB[2]:.7f} bohr^-3, vxc={vxcB[2]:.6f} Ha, vc={vcB[2]:.6f} Ha (relative to r=0)")
for lam in (2.0, 0.6):
    A = TrapQuench(lam, lam**2*w0, lam**2*w1, 21, 170, 36)
    rA, tA = rB/lam, tB/lam**2
    _, vxcA, vcA = A.potentials(rA, tA, 3.8/lam, 64, 0.02/lam**2); nA = A.density(rA, tA)
    err = np.max(abs(vxcA/lam**2 - vxcB))
    assert np.max(abs(nA/(lam**3*nB) - 1)) < 1e-6
    assert err < 1e-5 and np.max(abs(vcA/lam**2 - vcB)) < 1e-5
    print(f"trap lam={lam}: w0={A.w0:.4f} w1={A.w1:.4f} Ha, t={tA:.4f} au, r={rA[2]:.4f} bohr")
    print(f"  n={nA[2]:.7f} bohr^-3, vxc={vxcA[2]:.6f} Ha, vc={vcA[2]:.6f} Ha")
    print(f"  vxc/lam^2={vxcA[2]/lam**2:.6f} Ha, vc/lam^2={vcA[2]/lam**2:.6f} Ha, max dev={err:.1e} Ha")
    if lam == 2.0:
        wrong = full.potentials(rB, lam*tA, 3.5, 56, 0.025)[1]
        assert np.max(abs(vxcA/lam**2 - wrong)) > 1e-3
        print(f"  control, time scaled by lam (t={lam*tA} au): vxc={wrong[2]:.6f} Ha")

# ---------- exact kernel of two electrons in a periodic jellium cell ----------
class Cell:
    def __init__(self, lam, rs, nc):
        self.lam = lam; self.vol = 8*pi*rs**3/3; self.q = g = 2*pi/self.vol**(1/3)
        m = np.arange(-nc - 1, nc + 2)
        allk = np.array(np.meshgrid(m, m, m)).reshape(3, -1).T
        def sector(Q):
            k = allk[(allk**2).sum(1) + ((Q - allk)**2).sum(1) <= 2*nc*nc]
            kk = (k**2).sum(1); D2 = kk[:, None] + kk[None, :] - 2*k@k.T
            H = np.where(D2 > 0, 4*pi*lam/(self.vol*g*g*np.maximum(D2, 1)), 0.0)
            return k, H + np.diag(0.5*g*g*(kk + ((Q - k)**2).sum(1)))
        Q = np.array([1, 0, 0])
        k0, H0 = sector(0*Q); e0, c0 = eigh(H0, subset_by_index=[0, 0])
        amp = {tuple(k): c for k, c in zip(k0, c0[:, 0])}
        k1, H1 = sector(Q); e1, V = eigh(H1)
        b = np.array([amp.get(tuple(k - Q), 0.) + amp.get(tuple(k), 0.) for k in k1])
        self.dE, self.wt = e1 - e0[0], (V.T@b)**2
        assert abs(self.wt@self.dE/g**2 - 1) < 2e-3     # f-sum rule, N q^2/2
    def chi(self, w2):      # w2 = omega^2, negative on the imaginary axis
        return -2/self.vol*np.sum(self.wt*self.dE/(self.dE**2 - w2))
    def chis(self, w2): return 2/self.vol*self.q**2/(w2 - self.q**4/4)
    def fxc(self, w2): return 1/self.chis(w2) - 1/self.chi(w2) - 4*pi*self.lam/self.q**2
    def fc(self, w2): return self.fxc(w2) + 2*pi*self.lam/self.q**2

c0 = Cell(0.0, 4.0, 3)
assert abs(c0.chi(-0.25)/c0.chis(-0.25) - 1) < 1e-10
lam = 2.0
cB, cA, cA6 = Cell(1.0, 4.0, 5), Cell(lam, 2.0, 5), Cell(lam, 2.0, 6)
print(f"cell B: lam=1 rs=4 bohr q={cB.q:.5f}; A: lam=2 rs=2 bohr q={cA.q:.5f} bohr^-1")
print(f"  f_x: B {-2*pi/cB.q**2:.5f}, A {-2*pi*lam/cA.q**2:.5f} Ha bohr^3")
for name, w2 in (("0", 0.0), ("0.15", 0.15**2), ("0.5i", -0.25)):
    fB, fA, fA6 = cB.fxc(w2), cA.fxc(lam**4*w2), cA6.fxc(lam**4*w2)
    assert abs(lam*cA.fc(lam**4*w2) - cB.fc(w2)) < 1e-8 and abs(lam*fA6/fB - 1) < 1e-2
    assert abs(cA.chi(lam**4*w2)/(lam*cB.chi(w2)) - 1) < 1e-10
    print(f"  w_B={name} Ha: fxc B {fB:.5f}, A {fA:.5f}, A(larger cutoff) {fA6:.5f} Ha bohr^3")
assert abs(cB.fc(-1.0)/(lam*cA.fc(-4.0)) - 1) > 1e-3
print(f"  control w/lam: fc_B(1.0i)={cB.fc(-1.0):.5f} vs lam*fc_A(2.0i)={lam*cA.fc(-4.0):.5f} Ha bohr^3")
s1, s2, s3 = Cell(0.002, 4.0, 4), Cell(0.004, 4.0, 4), Cell(0.002, 2.0, 4)
r_lam, r_len = s2.fc(-0.25)/s1.fc(-0.25), s1.fc(-0.25)/s3.fc(-4.0)
assert abs(r_lam/4 - 1) < 1e-2 and abs(r_len/8 - 1) < 1e-2
print(f"  weak coupling fc ratios: lam .004/.002 = {r_lam:.4f}, rs 4/2 = {r_len:.4f}")

# ---------- infinite uniform gas ----------
dens = lambda rs: 3/(4*pi*rs**3)
kfermi = lambda n: (3*pi*pi*n)**(1/3)
def lindhard(n, q, u):
    kF = kfermi(n); z, w = np.broadcast_arrays(q/(2*kF), u/(q*kF))
    F = 0.5 + (1 - z*z + w*w)/(8*z)*np.log1p(4*z/((1 - z)**2 + w*w)) \
        - 0.5*w*np.arctan2(2*w, w*w + z*z - 1)
    far = z*z + w*w > 16
    inv = np.where(far, (z - 1j*w)/np.maximum(z*z + w*w, 16), 0.0)
    term, inv2, tot = inv.copy(), inv*inv, np.zeros(z.shape)
    for k in range(16):
        tot = tot + term.real/((2*k + 1)*(2*k + 3)); term = term*inv2
    return -kF/pi**2*np.where(far, tot/z, F)
for q, u in ((0.3, 0.1), (1.1, 0.05), (0.2, 1.5), (6.0, 2.0)):
    n = dens(4.0); kF = kfermi(n)
    def slab(kz):   # occupied disc at fixed k_z, excitation energy q kz + q^2/2
        de = q*kz + q*q/2
        return pi*(kF*kF - kz*kz)*de/(de*de + u*u)
    ref = -4/(2*pi)**3*quad(slab, -kF, kF, epsabs=1e-13, epsrel=1e-11, limit=200)[0]
    assert abs(float(lindhard(n, np.array(q), np.array(u)))/ref - 1) < 1e-8
def acfd_grid(n, nq, h):
    kF = kfermi(n); x, w = leggauss(nq); t = (x + 1)/2
    q = np.concatenate([2*kF*t, 2*kF/t])[:, None]
    wq = np.concatenate([kF*w, kF*w/t**2])[:, None]
    u = (q*kF + q*q/2)*np.exp(np.arange(-22, 18, h))
    return 4*pi/q**2, lindhard(n, q, u), wq*q*q/(2*pi*pi)*u*h/(2*pi)/n
def eps_rpa(n, lam, nq, h):
    v, chi0, wt = acfd_grid(n, nq, h); X = -lam*v*chi0
    return np.sum(wt*(np.log1p(X) - X))
def u_c(n, lam, f, nq, h):
    v, chi0, wt = acfd_grid(n, nq, h); K = lam*v + f
    return -np.sum(wt*v*chi0*chi0*K/(1 - K*chi0))
def curvature(eps, n, rel):
    d = rel*n; e = [(n + k*d)*eps(n + k*d) for k in (-2, -1, 0, 1, 2)]
    return (-e[0] + 16*e[1] - 30*e[2] + 16*e[3] - e[4])/(12*d*d)
def lda(code, n):
    out = libxc.eval_xc(code, np.array([n]), spin=0, deriv=2)
    return float(np.ravel(out[0])[0]), float(np.ravel(out[2][0])[0])
PW = 'LDA_X,LDA_C_PW'

rs, lam = 4.0, 0.5
n = dens(rs); nS = n/lam**3; kF, kS = kfermi(n), kfermi(nS)
print(f"gas: rs={rs} bohr, lam={lam}, n={n:.7f} bohr^-3, kF={kF:.6f} bohr^-1")
print(f"  mapped: rs={lam*rs} bohr, n={nS:.7f} bohr^-3, kF={kS:.6f} bohr^-1")
eA, eB = eps_rpa(n, lam, 80, 0.4), eps_rpa(nS, 1.0, 96, 0.35)
assert abs(eA/(lam**2*eB) - 1) < 1e-6
assert abs(eB - lda(',LDA_C_PW_RPA', nS)[0]) < 5e-4     # accuracy of the PW92 RPA fit
print(f"RPA eps_c^lam(4)={eA:.7f} Ha, eps_c(2)={eB:.7f} Ha, lam^2*eps_c(2)={lam**2*eB:.7f} Ha")
fA = curvature(lambda m: eps_rpa(m, lam, 80, 0.4), n, 0.02)
fB = curvature(lambda m: eps_rpa(m, 1.0, 96, 0.35), nS, 0.03)
assert abs(fA*lam/fB - 1) < 1e-4
print(f"RPA fc^lam(0,0)={fA:.5f}, fc(rs=2)={fB:.5f}, fc(rs=2)/lam={fB/lam:.5f} Ha bohr^3")
fx = lda('LDA_X,', n)[1]
assert abs(fx*kF**2/pi + 1) < 1e-8 and abs(lda('LDA_X,', nS)[1]/lam - lam*fx) < 1e-8
f_full, f_map = lda(PW, n)[1], lda(PW, nS)[1]
f_fd = curvature(lambda m: lam**2*lda(PW, m/lam**3)[0], n, 0.01)
assert abs(f_fd*lam/f_map - 1) < 1e-6 and abs(lam*f_full/f_fd - 1) > 1e-2
print(f"PW92 fxc(rs=4)={f_full:.5f}, fxc(rs=2)={f_map:.5f}, fx(rs=4)={fx:.5f} Ha bohr^3")
print(f"PW92 fxc^lam: curvature {f_fd:.5f}, scaling {f_map/lam:.5f} Ha bohr^3 = {EV*f_fd:.2f} eV bohr^3")
print(f"  shortcut lam*fxc(rs=4)={lam*f_full:.5f} Ha bohr^3, off by {100*(lam*f_full/f_fd - 1):.2f} %")
print(f"  G/(q/kF)^2: lam=.5 rs=4 {-kF**2*f_fd/(4*pi*lam):.5f}; rs=2 {-kS**2*f_map/(4*pi):.5f};"
      f" rs=4 {-kF**2*f_full/(4*pi):.5f}")
def unit_nodes(m):   # Gauss nodes for int_0^1 ds with s = t^2
    x, w = leggauss(m); t = (x + 1)/2
    return list(zip(t*t, w*t))
e_lam = sum(w*u_c(n, l, lda(PW, n/l**3)[1]/l, 80, 0.4) for l, w in unit_nodes(16))
e_naive = sum(w*u_c(n, l, l*f_full, 80, 0.4) for l, w in unit_nodes(16))
e_rs = sum(rs*w*(rs*s)*u_c(dens(rs*s), 1.0, lda(PW, dens(rs*s))[1], 96, 0.35)
           for s, w in unit_nodes(20))/rs**2
e_rpa_rs = sum(rs*w*(rs*s)*u_c(dens(rs*s), 1.0, 0.0, 96, 0.35) for s, w in unit_nodes(20))/rs**2
e_rpa = eps_rpa(n, 1.0, 80, 0.4)
uA, uB = u_c(n, lam, f_fd, 80, 0.4), u_c(nS, 1.0, f_map, 96, 0.35)
assert abs(uA/(lam*uB) - 1) < 1e-5
assert abs(e_rpa_rs/e_rpa - 1) < 1e-5 and abs(e_lam/e_rs - 1) < 1e-5
assert abs(e_naive - e_rs) > 1e-4
print(f"ALDA u_c^lam(4)={uA:.6f} Ha, u_c(2)={uB:.6f} Ha, lam*u_c(2)={lam*uB:.6f} Ha")
print(f"RPA eps_c(4): closed form {e_rpa:.6f} Ha, rs integral {e_rpa_rs:.6f} Ha")
print(f"ACFD-ALDA eps_c(4): lam integral {e_lam:.6f} Ha, rs integral {e_rs:.6f} Ha = {EV*e_rs:.4f} eV")
print(f"  shortcut kernel {e_naive:.6f} Ha = {EV*e_naive:.4f} eV, shift {e_naive - e_rs:.6f} Ha")
print(f"PW92 eps_c(4)={lda(',LDA_C_PW', n)[0]:.6f} Ha")
print("every check passed")
```

It prints:

```
trap lam=1: w0=0.5 w1=0.4 Ha, t=3.0 au, r=2.0 bohr, E_rel(w0)=1.25000000 Ha
  n=0.0178058 bohr^-3, vxc=0.113420 Ha, vc=-0.039292 Ha (relative to r=0)
trap lam=2.0: w0=2.0000 w1=1.6000 Ha, t=0.7500 au, r=1.0000 bohr
  n=0.1424463 bohr^-3, vxc=0.453681 Ha, vc=-0.157168 Ha
  vxc/lam^2=0.113420 Ha, vc/lam^2=-0.039292 Ha, max dev=2.7e-10 Ha
  control, time scaled by lam (t=1.5 au): vxc=0.168644 Ha
trap lam=0.6: w0=0.1800 w1=0.1440 Ha, t=8.3333 au, r=3.3333 bohr
  n=0.0038460 bohr^-3, vxc=0.040831 Ha, vc=-0.014145 Ha
  vxc/lam^2=0.113420 Ha, vc/lam^2=-0.039292 Ha, max dev=2.6e-10 Ha
cell B: lam=1 rs=4 bohr q=0.77342; A: lam=2 rs=2 bohr q=1.54683 bohr^-1
  f_x: B -10.50395, A -5.25197 Ha bohr^3
  w_B=0 Ha: fxc B -12.11634, A -6.05817, A(larger cutoff) -6.05932 Ha bohr^3
  w_B=0.15 Ha: fxc B -12.15679, A -6.07840, A(larger cutoff) -6.07954 Ha bohr^3
  w_B=0.5i Ha: fxc B -11.73370, A -5.86685, A(larger cutoff) -5.86810 Ha bohr^3
  control w/lam: fc_B(1.0i)=-0.50544 vs lam*fc_A(2.0i)=-1.22975 Ha bohr^3
  weak coupling fc ratios: lam .004/.002 = 3.9985, rs 4/2 = 7.9985
gas: rs=4.0 bohr, lam=0.5, n=0.0037302 bohr^-3, kF=0.479790 bohr^-1
  mapped: rs=2.0 bohr, n=0.0298416 bohr^-3, kF=0.959579 bohr^-1
RPA eps_c^lam(4)=-0.0154503 Ha, eps_c(2)=-0.0618012 Ha, lam^2*eps_c(2)=-0.0154503 Ha
RPA fc^lam(0,0)=-0.54910, fc(rs=2)=-0.27455, fc(rs=2)/lam=-0.54910 Ha bohr^3
PW92 fxc(rs=4)=-15.31031, fxc(rs=2)=-3.65389, fx(rs=4)=-13.64735 Ha bohr^3
PW92 fxc^lam: curvature -7.30778, scaling -7.30778 Ha bohr^3 = -198.85 eV bohr^3
  shortcut lam*fxc(rs=4)=-7.65516 Ha bohr^3, off by 4.75 %
  G/(q/kF)^2: lam=.5 rs=4 0.26774; rs=2 0.26774; rs=4 0.28046
ALDA u_c^lam(4)=-0.020831 Ha, u_c(2)=-0.041663 Ha, lam*u_c(2)=-0.020831 Ha
RPA eps_c(4): closed form -0.046806 Ha, rs integral -0.046806 Ha
ACFD-ALDA eps_c(4): lam integral -0.017802 Ha, rs integral -0.017802 Ha = -0.4844 eV
  shortcut kernel -0.016781 Ha = -0.4566 eV, shift 0.001021 Ha
PW92 eps_c(4)=-0.031866 Ha
every check passed
```
